# Does Debye screening leave a field to accelerate ions outside the sheath?: a program that tests the result

```python
"""
Result under test: a quasineutral presheath carries an electric field that Debye
screening does not remove.  Collisionless ions that all start at rest in the
undisturbed plasma reach the Bohm speed after a potential drop of Te/2.
If ions are born at rest all along a planar presheath the drop is larger.

Symbols
  eta   potential drop from the undisturbed plasma, divided by Te (Te in eV)
  psi   further drop measured from a trial sheath edge, divided by Te
  mach  ion speed divided by the Bohm speed sqrt(e Te / M)
  rho   radius divided by the Debye length of the undisturbed plasma
  a     quasineutral sheath-edge radius R divided by that Debye length
  x     radius divided by R
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, erfc, lambertw

# ---------- inputs: rough illustrative values for a low-pressure argon plasma ----------
# (at this pressure a chamber a few centimetres deep would need a higher Te)
Te = 3.0                 # eV
Ti = 0.05                # eV
n0 = 1.0e17              # m^-3
probe_radius = 2.0e-3    # m
pressure_mTorr = 1.0
gas_temperature = 300.0  # K
sigma_in = 1.0e-18       # m^2, rough ion-neutral cross section
k_ionization = 1.0e-16   # m^3/s, rough ionization rate constant

e = const.e
ion_mass = 39.948 * const.atomic_mass
debye = math.sqrt(const.epsilon_0 * Te / (n0 * e))
bohm_speed = math.sqrt(e * Te / ion_mass)


# ---------- planar response of streaming ions and Boltzmann electrons ----------
def planar_rhs(mach):
    def rhs(s, y):
        ions = 1.0 / math.sqrt(1.0 + 2.0 * y[0] / mach**2)
        return [y[1], ions - math.exp(-y[0])]
    return rhs


fast = solve_ivp(planar_rhs(1.2), (0, 12), [1e-6, 0.0], method="DOP853",
                 rtol=1e-10, atol=1e-15)
growth_measured = fast.y[1, -1] / fast.y[0, -1]
growth_formula = math.sqrt(1 - 1 / 1.2**2)
assert abs(growth_measured / growth_formula - 1) < 3e-3   # weak nonlinearity


def crosses_zero(s, y):
    return y[0]


slow = solve_ivp(planar_rhs(0.8), (0, 100), [1e-6, 0.0], method="DOP853",
                 rtol=1e-10, atol=1e-15, events=crosses_zero)
wavenumber_measured = math.pi / (2 * slow.t_events[0][0])
wavenumber_formula = math.sqrt(1 / 0.8**2 - 1)
assert abs(wavenumber_measured / wavenumber_formula - 1) < 1e-3
assert np.max(np.abs(slow.y[0])) < 1.01e-6                # no sheath develops

# several ion speeds: the sign of the charge is set by the mean of 1/mach^2
beam_mach = np.array([0.8, 1.5])
for weights in (np.array([0.2, 0.8]), np.array([0.7, 0.3])):
    small = 1e-5
    charge = np.sum(weights / np.sqrt(1 + 2 * small / beam_mach**2)) - math.exp(-small)
    assert abs(charge / small - (1 - np.sum(weights / beam_mach**2))) < 1e-4

# ---------- edge field needed if thermal ions met the sheath directly ----------
mach_thermal = math.sqrt(Ti / Te)


def first_integral(psi):
    m2 = mach_thermal**2
    return m2 * (math.sqrt(1 + 2 * psi / m2) - 1) + math.exp(-psi) - 1


barrier = minimize_scalar(first_integral, bounds=(0.01, 8), method="bounded")
field_needed = math.sqrt(-2 * barrier.fun)                # in Te / Debye length


def turns_back(s, y):
    return y[1]


def goes_through(s, y):
    return y[0] - 8.0


turns_back.terminal = True
goes_through.terminal = True
for factor, passes in ((0.98, False), (1.02, True)):
    run = solve_ivp(planar_rhs(mach_thermal), (0, 200), [0.0, factor * field_needed],
                    rtol=1e-9, atol=1e-11, events=[turns_back, goes_through])
    assert (len(run.t_events[1]) == 1) == passes
    assert (len(run.t_events[0]) == 1) == (not passes)


# ---------- spherical presheath: quasineutral formula ----------
def eta_quasineutral(x):
    return -0.5 * lambertw(-math.exp(-1) / x**4).real


def laplacian_quasineutral(x, h=1e-3):
    up, mid, down = (eta_quasineutral(x + d) for d in (h, 0.0, -h))
    return (up - 2 * mid + down) / h**2 + (up - down) / (h * x)


tail_ratio = eta_quasineutral(10.0) / (0.5 * math.exp(-1) / 10.0**4)
assert abs(tail_ratio - 1) < 1e-3


# ---------- spherical presheath and sheath: full Poisson equation ----------
def solve_sphere(a, events, dense=False):
    """Integrate inward from 3R; ions fell from rest at infinity."""
    flux = a * a * math.exp(-0.5)
    start = 3.0 * a
    eta = eta_quasineutral(3.0)
    m2 = 2 * eta
    slope = -2 * m2 / (start * (1 - m2))
    # small shift that supplies the charge demanded by Poisson's equation
    eta += laplacian_quasineutral(3.0) / a**2 / (math.exp(-eta) * (1 - 1 / m2))

    def rhs(rho, y):
        ions = flux / (rho * rho * math.sqrt(2 * y[0]))
        return [y[1], ions - math.exp(-y[0]) - 2 * y[1] / rho]

    return solve_ivp(rhs, (start, 0.3 * a), [eta, slope], method="DOP853",
                     rtol=1e-10, atol=1e-12, events=events, dense_output=dense)


def half_te(rho, y):
    return y[0] - 0.5


half_te.terminal = True
edge_offsets = []
for a_trial in (50.0, 200.0, 800.0):
    trial = solve_sphere(a_trial, [half_te])
    edge_offsets.append(abs(trial.t_events[0][0] / a_trial - 1))
assert edge_offsets[0] > edge_offsets[1] > edge_offsets[2]
assert edge_offsets[2] < 0.03 and edge_offsets[2] < edge_offsets[0] / 4

# floating sphere: ion flux equals the flux of Boltzmann electrons
log_electron_flux = 0.5 * math.log(ion_mass / (2 * math.pi * const.m_e))


def floating_event(a):
    def event(rho, y):
        return math.log(a * a * math.exp(-0.5) / rho**2) + y[0] - log_electron_flux
    event.terminal = True
    return event


def half_te_passing(rho, y):
    return y[0] - 0.5


rho_probe = probe_radius / debye


def probe_mismatch(a):
    return solve_sphere(a, [floating_event(a)]).t_events[0][0] - rho_probe


a = brentq(probe_mismatch, rho_probe, 1.5 * rho_probe, xtol=1e-6)
full = solve_sphere(a, [floating_event(a), half_te_passing], dense=True)
R = a * debye
eta_float = full.y_events[0][0][0]
half_radius = full.t_events[1][0] * debye
edge_field = -full.y_events[1][0][1]                      # in Te / Debye length

x_look = 1.5
eta_look, slope_look = full.sol(x_look * a)
ions_look = math.exp(-0.5) / (x_look**2 * math.sqrt(2 * eta_look))
imbalance_full = ions_look - math.exp(-eta_look)
imbalance_formula = laplacian_quasineutral(x_look) / a**2
assert abs(eta_look / eta_quasineutral(x_look) - 1) < 2e-3
assert abs(imbalance_full / imbalance_formula - 1) < 0.05  # next order in 1/a^2
m2_look = 2 * eta_quasineutral(x_look)
slope_formula = -2 * m2_look / (x_look * a * (1 - m2_look))
assert abs(slope_look / slope_formula - 1) < 5e-3
debye_law = 0.5 / x_look * math.exp(-(x_look - 1) * a)    # screened edge potential
assert eta_look > 1e6 * debye_law


# ---------- Newton's law for one ion released at rest at 2R ----------
def ion_motion(t, y):
    return [y[1], full.sol(y[0])[1]]


def reaches_bohm(t, y):
    return y[1] + 1.0


reaches_bohm.terminal = True
flight = solve_ivp(ion_motion, (0, 1e5), [2 * a, 0.0], rtol=1e-9, atol=1e-10,
                   events=reaches_bohm)
drop_newton = full.sol(flight.y_events[0][0][0])[0] - full.sol(2 * a)[0]
assert abs(drop_newton - 0.5) < 1e-5


# ---------- planar presheath with ions born at rest throughout ----------
def birth_density(eta):
    """Ion flux generated per unit eta, in units of n0 times the Bohm speed."""
    z = math.sqrt(eta)
    return math.sqrt(2) / math.pi * (1 - 2 * z * dawsn(z)) / z


def ion_moment(eta, power):
    """Integral over birth points of density times mach**power."""
    def integrand(theta):
        mach = math.sqrt(2 * eta) * math.cos(theta)
        return (birth_density(eta * math.sin(theta)**2) * math.sqrt(2 * eta)
                * math.sin(theta) * mach**power)
    return quad(integrand, 0, math.pi / 2, epsabs=1e-10, epsrel=1e-9)[0]


eta_planar = brentq(birth_density, 0.3, 1.5, xtol=1e-15)
for eta_test in (0.2, 0.6, eta_planar):
    assert abs(ion_moment(eta_test, 0) - math.exp(-eta_test)) < 1e-8
edge_density = ion_moment(eta_planar, 0)
mean_inverse_m2 = ion_moment(eta_planar, -2) / edge_density
mean_energy = 0.5 * ion_moment(eta_planar, 2) / edge_density
assert abs(mean_inverse_m2 - 1) < 1e-5
assert eta_planar > mean_energy > 0.5
flux_planar = 2 * math.sqrt(2) / math.pi * dawsn(math.sqrt(eta_planar))
assert abs(ion_moment(eta_planar, 1) - flux_planar) < 1e-8

# ---------- size of what the spherical model neglects ----------
torr = const.atm / 760
gas_density = pressure_mTorr * 1e-3 * torr / (const.k * gas_temperature)
mean_free_path = 1 / (gas_density * sigma_in)
collision_chance = 1 - math.exp(-R / mean_free_path)      # path from 2R to R
x_thermal = brentq(lambda x: eta_quasineutral(x) - Ti / Te, 1.01, 10)
tangential_energy = Ti * x_thermal**2                     # too low: thermal ions supplying this flux carry at least 0.29 eV
ionized_share = (gas_density * k_ionization * (7 / 3) * R
                 / (math.exp(-0.5) * bohm_speed))         # shell from R to 2R
electron_loss = 0.5 * erfc(math.sqrt(eta_float - 0.5))

# ---------- printed numbers ----------
print(f"Electron temperature: {Te:.1f} eV; ion temperature: {Ti:.2f} eV")
print(f"Plasma density: {n0*1e-6:.1e} cm^-3; sphere radius: {probe_radius*1e3:.1f} mm")
print(f"Gas: {pressure_mTorr:.1f} mTorr at {gas_temperature:.0f} K")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"Bohm speed: {bohm_speed*1e-3:.3f} km/s")
print(f"Growth rate, mach 1.2: {growth_measured:.4f} (formula {growth_formula:.4f}) per Debye length")
print(f"Wavenumber, mach 0.8: {wavenumber_measured:.4f} (formula {wavenumber_formula:.4f}) per Debye length")
print(f"Mach number of thermal ions, sqrt(Ti/Te): {mach_thermal:.3f}")
print(f"Edge field they would need: {field_needed:.3f} Te/Debye length")
print(f"  the same: {field_needed*Te/debye*1e-2:.0f} V/cm")
print(f"Presheath drop Te/2: {Te/2:.2f} V")
print(f"Drop to Bohm speed from Newton's law: {drop_newton:.6f} Te")
print(f"Density at the edge over n0: {math.exp(-0.5):.4f}")
print(f"Ion current density at the edge: {math.exp(-0.5)*n0*e*bohm_speed*0.1:.2f} mA/cm^2")
print(f"Quasineutral edge radius R: {R*1e3:.3f} mm = {a:.1f} Debye lengths")
print(f"Radius where full solution has dropped Te/2: {half_radius*1e3:.3f} mm")
print(f"Field there: {edge_field:.4f} Te/Debye length = {edge_field*Te/debye*1e-2:.1f} V/cm")
print("Relative offset of that radius from R, for R = 50, 200, 800 Debye lengths: "
      + ", ".join(f"{v:.4f}" for v in edge_offsets))
print(f"Total floating drop: {eta_float:.3f} Te = {eta_float*Te:.2f} V")
print(f"Sheath part of it: {(eta_float-0.5)*Te:.2f} V")
print(f"At 1.5 R, radius: {x_look*R*1e3:.3f} mm")
print(f"At 1.5 R, distance from R: {(x_look-1)*a:.1f} Debye lengths")
print(f"At 1.5 R, drop, full solution: {eta_look*Te:.4f} V")
print(f"At 1.5 R, drop, quasineutral formula: {eta_quasineutral(x_look)*Te:.4f} V")
print(f"At 1.5 R, drop, exponential screening law: {debye_law*Te:.1e} V")
print(f"At 1.5 R, field, full solution: {-slope_look*Te/debye*1e-2:.3f} V/cm")
print(f"At 1.5 R, (ni-ne)/n0, full solution: {imbalance_full:.3e}")
print(f"At 1.5 R, (ni-ne)/n0, from quasineutral potential: {imbalance_formula:.3e}")
print(f"Drop at 10 R over its power-law limit: {tail_ratio:.6f}")
print(f"Planar presheath with ionization, drop: {eta_planar:.4f} Te = {eta_planar*Te:.2f} V")
print(f"  mean of 1/mach^2 at its edge: {mean_inverse_m2:.6f}")
print(f"  mean ion energy at its edge: {mean_energy:.4f} Te")
print(f"  edge density over n0: {edge_density:.4f}")
print(f"  ion flux over n0*Bohm speed: {flux_planar:.4f}")
print(f"Neglected: ion mean free path: {mean_free_path*1e3:.1f} mm")
print(f"Neglected: collision chance from 2R to R (radial path, gas atoms at rest): {100*collision_chance:.1f} %")
print(f"Neglected: drop equals Ti at radius: {x_thermal:.2f} R")
print(f"Neglected: tangential ion energy at R, underestimate from cold-ion potential: {tangential_energy:.3f} eV")
print(f"  this underestimate as share of Te/2: {100*tangential_energy/(Te/2):.1f} %")
print(f"Neglected: ions born between R and 2R, share of flux: {100*ionized_share:.2f} %")
print(f"Neglected: electrons missing at the edge (planar estimate): {100*electron_loss:.2f} %")
print("PASS")
```

Printed output:

```
Electron temperature: 3.0 eV; ion temperature: 0.05 eV
Plasma density: 1.0e+11 cm^-3; sphere radius: 2.0 mm
Gas: 1.0 mTorr at 300 K
Debye length: 0.0407 mm
Bohm speed: 2.692 km/s
Growth rate, mach 1.2: 0.5528 (formula 0.5528) per Debye length
Wavenumber, mach 0.8: 0.7500 (formula 0.7500) per Debye length
Mach number of thermal ions, sqrt(Ti/Te): 0.129
Edge field they would need: 1.140 Te/Debye length
  the same: 840 V/cm
Presheath drop Te/2: 1.50 V
Drop to Bohm speed from Newton's law: 0.500000 Te
Density at the edge over n0: 0.6065
Ion current density at the edge: 2.62 mA/cm^2
Quasineutral edge radius R: 2.358 mm = 57.9 Debye lengths
Radius where full solution has dropped Te/2: 2.289 mm
Field there: 0.1076 Te/Debye length = 79.3 V/cm
Relative offset of that radius from R, for R = 50, 200, 800 Debye lengths: 0.0330, 0.0110, 0.0036
Total floating drop: 4.850 Te = 14.55 V
Sheath part of it: 13.05 V
At 1.5 R, radius: 3.537 mm
At 1.5 R, distance from R: 29.0 Debye lengths
At 1.5 R, drop, full solution: 0.1179 V
At 1.5 R, drop, quasineutral formula: 0.1179 V
At 1.5 R, drop, exponential screening law: 2.7e-13 V
At 1.5 R, field, full solution: 1.447 V/cm
At 1.5 R, (ni-ne)/n0, full solution: 8.378e-05
At 1.5 R, (ni-ne)/n0, from quasineutral potential: 8.394e-05
Drop at 10 R over its power-law limit: 1.000037
Planar presheath with ionization, drop: 0.8540 Te = 2.56 V
  mean of 1/mach^2 at its edge: 1.000000
  mean ion energy at its edge: 0.6746 Te
  edge density over n0: 0.4257
  ion flux over n0*Bohm speed: 0.4871
Neglected: ion mean free path: 31.1 mm
Neglected: collision chance from 2R to R (radial path, gas atoms at rest): 7.3 %
Neglected: drop equals Ti at radius: 1.84 R
Neglected: tangential ion energy at R, underestimate from cold-ion potential: 0.169 eV
  this underestimate as share of Te/2: 11.3 %
Neglected: ions born between R and 2R, share of flux: 1.08 %
Neglected: electrons missing at the edge (planar estimate): 0.16 %
PASS
```
